# Linear tetrahedron integration of the phonon transport distribution

## What a broadening parameter costs

A phonon transport distribution is a sum of delta functions over wave vectors. On a finite mesh each delta function can be replaced by a Gaussian of width \(\sigma\), and the answer then depends on \(\sigma\). Take the dimensionless band \(w=3-\cos x-\cos y-\cos z\) with weight \(F=\sin^2x\), sampled at the cell midpoints of a mesh of spacing \(h=\pi/24\), at 15 levels from 0.6 to 1.6. The rms relative error is 12% for \(\sigma=0.1h\), where the sum is noisy, and 6.5% for \(\sigma=3h\), where it is smeared. For \(\sigma=0.3h\) and \(h\) it is 1.2% and 0.66%; the noisy cases depend on where the mesh sits, and sampling at the nodes turns 1.2% into 1.4%. A well-chosen width, \(\sigma=0.5h\), gives 0.17%. Linear tetrahedra with the same spacing give 0.23%, with no width to choose.

The smearing error follows from writing the broadened sum, once the mesh is fine enough to act as an integral, as a convolution of the true distribution \(T(e)\) with a normalized even Gaussian \(g_\sigma\):
\[
\int g_\sigma(u)\,T(e-u)\,du=T(e)+\tfrac12\sigma^2T''(e)+O(\sigma^4).
\]
This holds where \(T\) is smooth over a few widths; the linear term vanishes by symmetry. At \(e=0.8\), \(\sigma=0.08\), \(h=\pi/64\), the measured bias is \(9.60\times10^{-5}\) and this formula gives \(9.58\times10^{-5}\). At such levels, a width proportional to \(h\) therefore gives a smearing error quadratic in \(h\). At a van Hove level, where \(T\) can have a one-sided square-root cusp, the error falls more slowly: for \(F=1\) at \(e=2\) it falls only as \(\sqrt\sigma\). Mesh noise is a separate error. At a fixed ratio \(\sigma/h\) it falls more slowly here: for \(\sigma=0.3h\), with the smearing taken out, it goes from 1.1% at 24 intervals to about 0.3% at 96. A larger ratio suppresses the noise at the price of more smearing. Tetrahedra remove the choice of width; their error on regular level surfaces curved in both directions is quadratic too, as argued below. At a van Hove level it is not: for \(F=1\) at \(e=2\) it is first order in \(h\), 4.3% at 12 intervals and 1.2% at 48.

## The quantity to be computed

In the relaxation-time approximation, a temperature gradient along \(x\) changes the occupation of a mode from the Bose function \(n\) by \(\delta n=-\tau v_x(\partial n/\partial T)(dT/dx)\). The mode carries the heat flux \(h_P\nu\,v_x\,\delta n\) per crystal volume, with \(h_P\) Planck's constant. Summing over modes and dividing by \(-dT/dx\),
\[
\kappa=\frac1\Omega\sum_s\langle c(\nu_s)F_s\rangle,\qquad F_s=v_{x,s}^2\tau_s,\qquad c=h_P\nu\frac{\partial n}{\partial T}.
\]
Here \(\Omega\) is the volume per atom (one atom per primitive cell), \(s\) labels branches, and \(\langle\cdot\rangle\) is the Brillouin-zone average. With \(y=h_P\nu/2k_BT\) and \(n=1/(e^{2y}-1)\), one has \(\partial n/\partial T=(2y/T)/(4\sinh^2y)\). Since \(h_P\nu=2yk_BT\), this gives \(c=k_B(y/\sinh y)^2\).

Inserting \(1=\int\delta(\nu-\nu_s)\,d\nu\) separates temperature from transport:
\[
\kappa=\int c(\nu)\,\Xi(\nu)\,d\nu,\qquad \Xi(\nu)=\frac1\Omega\sum_s\langle F_s\,\delta(\nu-\nu_s)\rangle .
\]
Near a level surface a volume element is \(dS\,d\nu/|\nabla\nu_s|\), so the delta function leaves \(\int dS\,F_s/|\nabla\nu_s|\), divided by the zone volume.

## One tetrahedron

Cut each mesh cube into six tetrahedra and interpolate \(w\) (the frequency) and \(F\) linearly. The level surface inside a tetrahedron is then a plane section and \(|\nabla w|\) is constant. Sort the corners so that \(e_1\le e_2\le e_3\le e_4\), and let
\[
x_{ij}=\frac{e-e_i}{e_j-e_i},\qquad P_{ij}=r_i+x_{ij}(r_j-r_i),
\]
where \(P_{ij}\) is the point at which level \(e\) cuts edge \(ij\).

A triangle of area \(A\) in the section forms a small tetrahedron with corner 1. Its height is \((e-e_1)/|\nabla w|\), so its volume is \(A(e-e_1)/(3|\nabla w|)\), and
\[
\frac{A}{|\nabla w|}=\frac{3\,\mathrm{Vol}}{e-e_1}.
\]
Relative to the full tetrahedron, Vol is the absolute determinant of the coordinates of the three points along the edges 12, 13 and 14.

**Low range,** \(e_1<e\le e_2\). The points \(P_{12},P_{13},P_{14}\) give a diagonal determinant \(x_{12}x_{13}x_{14}\). Because \(x_{14}/(e-e_1)=1/(e_4-e_1)\), the weight is
\[
a=\frac{3x_{12}x_{13}}{e_4-e_1}.
\]

**Middle range,** \(e_2<e\le e_3\). The section is a quadrilateral with cyclic order \(P_{13},P_{14},P_{24},P_{23}\), since neighbours in this list share a face. Cut it along \(P_{13}P_{24}\). The coordinates are
\[
\begin{aligned}
P_{13}&=(0,x_{13},0), & P_{14}&=(0,0,x_{14}),\\
P_{24}&=(1-x_{24},0,x_{24}), & P_{23}&=(1-x_{23},x_{23},0).
\end{aligned}
\]
The two determinants have magnitudes \(x_{13}x_{14}(1-x_{24})\) and \(x_{13}x_{24}(1-x_{23})\). With \(x_{13}/(e-e_1)=1/(e_3-e_1)\),
\[
a'=\frac{3x_{14}(1-x_{24})}{e_3-e_1},\qquad a''=\frac{3x_{24}(1-x_{23})}{e_3-e_1}.
\]

**High range,** \(e_3<e\le e_4\). Use corner 4 as apex. The relative volume is \((1-x_{14})(1-x_{24})(1-x_{34})\) and the height contains \(e_4-e\). Since \(1-x_{14}=(e_4-e)/(e_4-e_1)\),
\[
a=\frac{3(1-x_{24})(1-x_{34})}{e_4-e_1}.
\]

The mean of a linear function over a triangle is its value at the centroid, hence the mean of its three corner values. Each triangle contributes its weight times that mean of \(F\). At \(e=e_2<e_3\) the middle formulas give \(a''=0\) and \(a'=3x_{14}/(e_3-e_1)\), which equals the low-range value \(3(e_2-e_1)/[(e_3-e_1)(e_4-e_1)]\), so the weight is continuous there. For 40 random tetrahedra, with one level in each range, the formulas agree with explicit polygon areas to a relative \(3\times10^{-14}\).

## Pseudocode

```
for each mesh node q:
    find frequencies w[s], velocities, F[s]
for each branch s and tetrahedron t:
    sort the four (w, F) pairs by w
for each level e:
    total = 0
    for each sorted tetrahedron with e1 < e <= e4:
        choose the range by e_i < e <= e_(i+1)
        for each triangle of the section:
            total += weight * mean(F at its corners)
    Xi(e) = total / (tetrahedra per branch) / Omega
```

The half-open ranges matter for stability. In the range selected by \(e_i<e\le e_{i+1}\), each denominator in use spans that interval and is positive, even when other corner values coincide. All weights are nonnegative, so no large terms cancel. If all four values coincide, no range is selected and the weight of that tetrahedron is lost; a flat band needs separate treatment.

With \(n\) intervals per cube edge there are \((n+1)^3\) eigenvalue problems and \(6n^3\) tetrahedra per branch. For \(n=32\) and three branches this means 35,937 small matrices and 589,824 sorted tetrahedra. Scanning all of them at each level costs \(O(n^3)\) per level. A regular surface cuts about \(O(n^2)\) of them, so looping over tetrahedra and visiting the levels between \(e_1\) and \(e_4\) avoids most of the scan.

## Order of convergence

**Weighted integrals.** Let \(f\) have second derivatives bounded by \(M\). Its linear interpolant is \(f_h(r)=\sum_i\lambda_i f(r_i)\), with \(\lambda_i\ge0\), \(\sum\lambda_i=1\) and \(\sum\lambda_i(r_i-r)=0\). Taylor expansion about \(r\) loses its linear term, and no corner is farther away than \(\sqrt3h\), so \(|f_h-f|\le\tfrac32Mh^2\). For a smooth weight \(W\),
\[
\int W\,(T_h-T)\,de=\langle(F_h-F)W(w_h)\rangle+\langle F\,[W(w_h)-W(w)]\rangle .
\]
Both terms are \(O(h^2)\), whatever the shape of the level surfaces.

**A fixed level.** Smooth bands do not suffice here. With \(\eta=w_h-w\), the leading error is
\[
T_h-T\simeq\langle(F_h-F)\,\delta(e-w)\rangle-\frac{d}{de}\langle F\eta\,\delta(e-w)\rangle .
\]
The first term is \(O(h^2)\). In the second, \(\eta\) is \(h^2\) times a function that oscillates with the mesh, with components \(e^{iG\cdot q/h}\). The derivative moves the surface and brings down a factor of order \(1/h\). On a surface with nonzero Gaussian curvature, the oscillating integral survives near points where the normal is parallel to \(G\), and two-dimensional stationary phase gives a factor of order \(h\). The product is \(h^2\cdot h^{-1}\cdot h=h^2\). This is a leading-order argument that assumes the sum over \(G\) converges. For the curved band above, the error falls from 0.94% at \(n=12\) to 0.056% at \(n=48\), an order of 2.03. A cylinder along a mesh axis is curved in one direction only, so stationary phase gives \(h^{1/2}\) instead of \(h\); for \(w=2-\cos x-\cos y\) at levels from 0.4 to 1.4 the order is about 1.5.

**Flat sheets.** If the surface is a plane parallel to mesh planes, the phase is constant on it, the last factor \(h\) is missing, and the error is \(O(h)\). The band \(w=1-\cos x\) shows this directly. In a cell with midpoint \(x_m\), the chord slope is \(w'(x_m)\) up to \(O(h^2)\), whereas the exact density of states needs \(w'(x)\). The relative error is therefore about \((x-x_m)w''/w'\). For levels spread evenly through the cells, its rms is \((h/\sqrt{12})\) times the rms of \(\cot x\). Between levels 0.4 and 1.6 the latter is 0.394, which predicts 2.2% at \(n=16\) and 0.56% at \(n=64\). The measured values are 2.5% and 0.57%.

The weighted integral of the same band is quadratic. A chord lies above a convex function by \(h^2w''/12\) on average, so for \(W=e^{-w}\) the error should be
\[
-\frac{h^2}{12\pi}\int_0^\pi e^{\cos x-1}\cos x\,dx=-\frac{h^2}{12}e^{-1}I_1(1),
\]
with \(I_1\) a modified Bessel function. Its magnitude is \(6.7\times10^{-4}\) at \(n=16\), as measured; at \(n=64\) the measured error is 16 times smaller.

**Band edges.** Near a minimum \(w=\tfrac12|q|^2\), set \(q=hp\). Then \(w/h^2=\tfrac12|p|^2\) on a mesh of unit spacing, so the relative error depends on \(e/h^2\) alone. The density of states at \(e\propto h^2\) is itself \(O(h)\), and so is its absolute error. At \(e=0.8h^2\) the error falls from \(1.25\times10^{-3}\) at \(n=12\) to \(3.1\times10^{-4}\) at \(n=48\), order 1.01. The leading density of states there is \(\sqrt{2e}/2\pi^2\), or 0.0168 and 0.0042, so the relative error stays near 7%.

## Example: the lattice part of heat conduction in tungsten

The model is bcc tungsten at 300 K with 100 nm grains. Central springs \(K_1=80\) N/m and \(K_2=50\) N/m join first and second neighbours, and \(a=0.316\) nm. The squared angular frequencies are eigenvalues of
\[
D(q)=\frac1M\sum_RK_R\,\hat R\hat R^{T}[1-\cos(q\cdot R)] .
\]
For small \(q\) along [100], \(1-\cos(q\cdot R)\simeq(q\cdot R)^2/2\). The eight first neighbours then contribute \(K_1a^2q^2/3\) to \(M\omega^2\) for either polarization, and the two second neighbours along the axis add \(K_2a^2q^2\) for the longitudinal one. With density \(\rho=2M/a^3\) and \(C=\rho\omega^2/q^2\),
\[
C_{11}=\frac{2K_1/3+2K_2}{a}=485\ \text{GPa},\qquad C_{44}=\frac{2K_1}{3a}=169\ \text{GPa}.
\]
The sound speeds are 5008 and 2953 m/s. For nondegenerate modes, velocities follow from the eigenvectors as \(v=u^T(\nabla_qD)u/2\omega\). Cubic symmetry allows \(v_x^2\) to be replaced by \(|v|^2/3\).

The scattering rate is \(1/\tau=(\nu/\nu_0)^2/\tau_0+|v|/L\), with chosen values \(\tau_0=4\) ps, \(\nu_0=5\) THz and \(L=100\) nm. The two terms are equal at \(\nu=\nu_0\sqrt{\tau_0|v|/L}\), which is 1.7 THz for the transverse sound speed and 2.2 THz for the longitudinal one. Slower modes cross over at about 1.6 THz, and below that grains dominate for every mode.

At 2.5 THz the tetrahedra with \(n=32\) give \(\Xi=2.420\times10^{23}\) m⁻¹ s⁻¹ THz⁻¹. Radial root finding with angular quadrature gives 2.418 in the same unit, a difference of 0.1%. At 3 THz, \(y=0.24\) and \(c=1.354\times10^{-23}\) J/K, so \(\Xi=2.666\times10^{23}\) yields a spectral conductivity of 3.61 W/(m K THz). Of the five listed frequencies, 4 THz contributes most, with 3.93. Both are \(n=32\) values; finer meshes lower them by about 0.2% and 0.3%. At 1 THz the transverse surface has a radius of only about 3.4 mesh spacings, so that entry is less well resolved.

With the frequency integral taken on 240 midpoints, the conductivity is 15.64, 15.88 and 15.96 W/(m K) for \(n=8\), 16 and 32; done accurately, that integral changes the first value to 15.65. A direct mode sum on \(32^3\) midpoints, which needs no delta function, gives 16.01. Measured against this sum, the differences shrink by factors of 2.7 and 2.6, not 4. The sum itself still moves, however: \(64^3\) midpoints give 16.00, and the factors become 2.9 and 3.2. The order of convergence therefore cannot be read from these numbers. Splitting the error by region tells more, with the frequency integral done accurately and \(128^3\) midpoints as reference. The cube has four corners equivalent to \(\Gamma\). Summed over the cells within a quarter of the cube edge of these corners along each axis, the error falls from 0.288 to 0.074 and 0.019 W/(m K) for \(n=8\), 16 and 32, close to a factor of 4 each time. Elsewhere it goes from 0.050 to 0.040 and 0.015, and this part makes the total approach slow. Outside the \(\Gamma\) regions, the cells along the [111] lines of degeneracy contribute a net error below 0.001. The cause of the irregular part was not traced further.

### The model beside the real metal

Real tungsten has, roughly, \(C_{11}=520\), \(C_{12}=200\) and \(C_{44}=160\) GPa; central springs force \(C_{12}=C_{44}\). The larger omission is the electrons. The Wiedemann–Franz law with a rough bulk resistivity of 5 µΩ cm (grain boundaries would raise it, and below the Debye temperature the Lorenz number used here is only approximate) gives \(\kappa_e=(\pi^2/3)(k_B/e)^2T/\rho_e\approx150\) W/(m K), about nine times the lattice part found here, so 16 W/(m K) must not be read as the conductivity of the metal. The ratio depends on the chosen \(\tau_0\): doubling it would lower the ratio to about 5.5.

Electrons also damp phonons. With both spins, the golden rule gives the rate \((4\pi/\hbar)h_P\nu S\), where \(S\) is the Fermi-surface sum of squared couplings. The mode coupling is \(\lambda_{qs}=2S/(Nh_P\nu)\), with \(N\) the density of states per spin, so the rate is \(2\pi N\lambda_{qs}(h_P\nu)^2/\hbar\). Sharing a rough total \(\lambda=0.3\) equally among three branches, with \(N=0.2\) per eV, atom and spin, gives 0.08 ps⁻¹ at 5 THz, against an intrinsic 0.25 ps⁻¹. The direct sum then drops from 16.0 to 12.8 W/(m K), or by 20%. This figure belongs to the chosen inputs, not to the real metal: sharing the same total as \(\lambda_{qs}\propto1/\nu\) gives a drop of 25%, and with \(\tau_0=20\) ps the equal sharing gives 46%. The relaxation-time approximation also leaves out collective drift.

## Failure modes in phonon work

- **Zone centre.** Velocity has no direction-free value at \(\Gamma\). The example shifts all nodes by about \(10^{-5}\) of \(2\pi/a\) to select a direction. The same shift selects a direction at the node \((\tfrac12,\tfrac12,\tfrac12)\,2\pi/a\), where three branches meet with linear splitting and the velocity also depends on direction. For the shift directions tried, \(\kappa\) moves by at most 0.002 W/(m K).
- **Uncapped lifetimes.** If \(\tau\propto\nu^{-2}\) down to zero frequency, \(F\propto q^{-2}\) near \(\Gamma\). The cells there, of volume \(h^3\), contribute \(O(h)\), so second order is lost even if no node lies close to \(\Gamma\). A node at a tiny distance \(\delta\) from \(\Gamma\), as in the example, is far worse: interpolation spreads its value over whole cells and adds a term of order \(h^3/\delta^2\), which ruins the result. Grain scattering keeps \(F\) bounded.
- **Spurious detail.** A mode with lifetime \(\tau\) has a linewidth \(1/(2\pi\tau)\), which is 0.04 THz at 5 THz for the intrinsic rate. Finer structure in \(\Xi\) there belongs to the sharp-mode model and should not be read as a measurable spectrum.

The numerical output below lists the program's results.

## Numbers as computed

```
section formula vs polygon, worst relative error: 2.5e-14
curved band n=12: rms relative error 9.406e-03; band-edge DOS error 1.250e-03
curved band n=24: rms relative error 2.296e-03; band-edge DOS error 6.215e-04
curved band n=48: rms relative error 5.637e-04; band-edge DOS error 3.103e-04
order, curved regular surfaces: 2.03
order, within 0.8 h^2 of the band edge: 1.01
Gaussian n=24, width/h=0.1: rms relative error 1.156e-01
Gaussian n=24, width/h=0.3: rms relative error 1.151e-02
Gaussian n=24, width/h=1.0: rms relative error 6.580e-03
Gaussian n=24, width/h=3.0: rms relative error 6.478e-02
Gaussian bias at width 0.08: 9.6017e-05, predicted 9.5772e-05
flat band n=16: fixed-level rms error 2.487e-02; weighted-integral error 6.654e-04
flat band n=64: fixed-level rms error 5.715e-03; weighted-integral error 4.164e-05
order, flat sheets at fixed level: 1.06
order, flat sheets, weighted integral: 2.00
W inputs: a=0.316 nm, springs 80 and 50 N/m, mass 183.84 u
W inputs: tau0=4 ps at 5 THz, grain 100 nm, T=300 K
W model stiffness: C11=485 GPa, C12=C44=169 GPa
W sound speeds along [100]: L 5008 m/s, T 2953 m/s
W modes per atom from integrated DOS, n=16: 2.9982
W highest frequency: 7.211 THz
W Xi(2.5 THz), n=32: 2.4200e+23 1/(m s THz); radial quadrature 2.4177e+23
W at 1 THz: Xi=8.629e+22 1/(m s THz), c*Xi=1.189 W/(m K THz)
W at 2 THz: Xi=2.044e+23 1/(m s THz), c*Xi=2.799 W/(m K THz)
W at 3 THz: Xi=2.666e+23 1/(m s THz), c*Xi=3.611 W/(m K THz)
W at 4 THz: Xi=2.943e+23 1/(m s THz), c*Xi=3.928 W/(m K THz)
W at 5 THz: Xi=2.318e+23 1/(m s THz), c*Xi=3.035 W/(m K THz)
W lattice conductivity, tetrahedra n=8: 15.643 W/(m K)
W lattice conductivity, tetrahedra n=16: 15.875 W/(m K)
W lattice conductivity, tetrahedra n=32: 15.958 W/(m K)
W lattice conductivity, direct mode sum: 16.009 W/(m K)
left out: rough inputs N=0.2 /(eV atom spin), lambda=0.3, resistivity 5 uOhm cm
left out: electronic conductivity about 147 W/(m K)
left out: phonon-electron rate at 5 THz 0.082 1/ps, intrinsic 0.250 1/ps
left out: lattice conductivity with that rate 12.84 W/(m K)
left out: physical linewidth at 5 THz 0.0398 THz
```
